# Equilibrium Fermi Level by Bisection on Carrier and Defect Charge: test program

```python
# Result under test: the total charge density
#     Q(E_F) = p - n + sum over classes N * <q>
# decreases strictly with the Fermi energy E_F, so bisection finds its only zero.
# E_F is in eV from the valence band edge; densities are in cm^-3; charge in e.
# A class of centres is (N, q, E, g): number density, charges, free energies at
# E_F = 0 (eV) and degeneracies of its states.  A class in contact with a
# reservoir has the perfect host site as one state; a frozen class has not.
import itertools
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit

KB = const.k / const.e            # eV/K
MASS_E, MASS_H = 1.08, 1.15       # rough density-of-states masses of silicon
EPS_R = 11.7                      # rough static permittivity of silicon
STEP = 0.05
U = np.arange(0.0, 14.0, STEP)    # u = sqrt(kinetic energy / kT)


def band_density(mass, T):
    """Effective density of states, cm^-3."""
    return 2e-6 * (2 * np.pi * mass * const.m_e * const.k * T / const.h**2)**1.5


def fermi_half(eta):
    """Fermi-Dirac integral of order 1/2, normalized to exp(eta) at low density."""
    return 4 / np.sqrt(np.pi) * STEP * np.sum(U**2 * expit(eta - U**2))


def fermi_half_slope(eta):
    f = expit(eta - U**2)
    return 4 / np.sqrt(np.pi) * STEP * np.sum(U**2 * f * expit(U**2 - eta))


def carriers(ef, T, gap):
    n = band_density(MASS_E, T) * fermi_half((ef - gap) / (KB * T))
    p = band_density(MASS_H, T) * fermi_half(-ef / (KB * T))
    return n, p


def make_class(number, q, energy, g):
    return number, np.array(q, float), np.array(energy, float), np.array(g, float)


def probabilities(centre, ef, T):
    _, q, energy, g = centre
    logw = np.log(g) - (energy + q * ef) / (KB * T)
    w = np.exp(logw - logw.max())
    return w / w.sum()


def total_charge(ef, T, gap, classes):
    n, p = carriers(ef, T, gap)
    total = p - n
    for c in classes:
        total += c[0] * np.dot(probabilities(c, ef, T), c[1])
    return total


def charge_slope(ef, T, gap, classes):
    """Fluctuation formula for dQ/dE_F, cm^-3 eV^-1."""
    kt = KB * T
    total = (band_density(MASS_E, T) * fermi_half_slope((ef - gap) / kt)
             + band_density(MASS_H, T) * fermi_half_slope(-ef / kt))
    for c in classes:
        prob = probabilities(c, ef, T)
        mean = np.dot(prob, c[1])
        total += c[0] * np.dot(prob, (c[1] - mean)**2)
    return -total / kt


def bisect(charge, lo, hi, tol):
    assert charge(lo) > 0 > charge(hi)
    history = []
    while hi - lo > tol:
        mid = (lo + hi) / 2
        value = charge(mid)
        history.append((mid, value))
        if value > 0:
            lo = mid
        else:
            hi = mid
    return (lo + hi) / 2, history


def solve(T, gap, classes):
    return bisect(lambda e: total_charge(e, T, gap, classes), -1.0, gap + 1.0, 1e-10)


# ---- Test: Fermi-Dirac integral against adaptive quadrature of its definition
for eta in (-30.0, -4.0, 0.0, 5.0, 30.0):
    cut = max(eta, 1.0)
    pieces = [quad(lambda x: np.sqrt(x) * expit(eta - x), a, b,
                   epsabs=0, epsrel=1e-10, limit=200)[0]
              for a, b in ((0, cut), (cut, cut + 50))]
    assert abs(fermi_half(eta) / (2 / np.sqrt(np.pi) * sum(pieces)) - 1) < 1e-8

# ---- Test: statistics of centres by explicit enumeration of a five-site lattice
T_test, ef_test = 1200.0, 0.45
lattice = make_class(5, [0, 1, 0, -1], [0, -0.1, 0.15, 0.5], [1, 1, 2, 1])
frozen_pair = make_class(2, [1, 0, -1], [-0.1, 0.15, 0.5], [1, 2, 1])
boltz = lattice[3] * np.exp(-(lattice[2] + lattice[1] * ef_test) / (KB * T_test))
weights, charges, numbers = [], [], []
for config in itertools.product(range(4), repeat=5):
    weights.append(math.prod(boltz[i] for i in config))
    charges.append(sum(lattice[1][i] for i in config))
    numbers.append(sum(i > 0 for i in config))
weights, charges, numbers = map(np.array, (weights, charges, numbers))
mean_enum = np.average(charges, weights=weights)
var_enum = np.average((charges - mean_enum)**2, weights=weights)


def class_charge(c, ef, T):
    return c[0] * np.dot(probabilities(c, ef, T), c[1])


def numeric_slope(function, x, h):
    return (function(x + h) - function(x - h)) / (2 * h)


assert abs(mean_enum - class_charge(lattice, ef_test, T_test)) < 1e-12
slope_num = numeric_slope(lambda e: class_charge(lattice, e, T_test), ef_test, 1e-4)
assert abs(slope_num * KB * T_test / var_enum + 1) < 1e-5
two = numbers == 2
assert abs(np.average(charges[two], weights=weights[two])
           - class_charge(frozen_pair, ef_test, T_test)) < 1e-12

# ---- Test: monotone decrease and slope formula for random multi-charge defects
rng = np.random.default_rng(7)
for trial in range(12):
    classes = []
    for k in range(3):
        q = np.arange(-3, 4)
        energy = rng.uniform(-0.5, 1.5, 7)
        g = rng.integers(1, 7, 7)
        if k < 2:                                  # reservoir: add the host state
            q, energy, g = np.r_[0, q], np.r_[0, energy], np.r_[1, g]
        classes.append(make_class(10**rng.uniform(18, 21), q, energy, g))
    grid = np.linspace(-0.5, 1.3, 150)
    values = np.array([total_charge(e, 1200.0, 0.8, classes) for e in grid])
    assert np.all(np.diff(values) < 0)
    for e in grid[::15]:
        num = numeric_slope(lambda y: total_charge(y, 1200.0, 0.8, classes), e, 1e-4)
        assert abs(num / charge_slope(e, 1200.0, 0.8, classes) - 1) < 1e-5

# ---- Test: steepest charge response of one level and of a negative-U centre
fine = np.arange(0.2, 0.9, 1e-4)
single = make_class(1, [1, 0], [-0.5, 0], [1, 2])
negative_u = make_class(1, [1, 0, -1], [-0.7, 0, 0.3], [1, 2, 1])
steep = []
for c in (single, negative_u):
    curve = np.array([class_charge(c, e, 300.0) for e in fine])
    assert np.all(np.diff(curve) < 1e-12)
    steep.append(np.max(-np.gradient(curve, fine)) * KB * 300)
assert abs(steep[0] - 0.25) < 1e-4 and abs(steep[1] - 1) < 2e-3

# ---- Worked example: gold in n-type silicon, rough typical parameters
N_SITE, N_P = 5.0e22, 1.0e15
F_NEUTRAL = 1.70                   # free energy of neutral gold, eV
FRAC_D, FRAC_A = 0.31, 0.51        # gold levels as fractions of the gap
P_BINDING = 0.045                  # phosphorus level below conduction edge, eV
T_HOT, T_USE = 1200.0, 300.0


def silicon_gap(T):
    return 1.17 - 4.73e-4 * T**2 / (T + 636)


def phosphorus(gap):
    return make_class(N_P, [1, 0], [-(gap - P_BINDING), 0], [1, 2])


def gold_reservoir(donor, acceptor, free=F_NEUTRAL):
    return make_class(N_SITE, [0, 1, 0, -1],
                      [0, free - donor, free, free + acceptor], [1, 1, 2, 1])


def gold_frozen(total, donor, acceptor, g0=2):
    return make_class(total, [1, 0, -1], [-donor, 0, acceptor], [1, g0, 1])


def hot_stage(donor, acceptor, free=F_NEUTRAL):
    gap = silicon_gap(T_HOT)
    gold = gold_reservoir(donor, acceptor, free)
    ef, _ = solve(T_HOT, gap, [gold, phosphorus(gap)])
    return ef, N_SITE * probabilities(gold, ef, T_HOT)[1:]


def use_stage(total, T=T_USE, shift=0.0, g0=2):
    gap = silicon_gap(T)
    gold = gold_frozen(total, FRAC_D * gap + shift, FRAC_A * gap + shift, g0)
    ef, _ = solve(T, gap, [gold, phosphorus(gap)])
    return ef, carriers(ef, T, gap)[0]


gap_hot, gap_use = silicon_gap(T_HOT), silicon_gap(T_USE)
kt_hot, kt_use = KB * T_HOT, KB * T_USE
ef_hot, gold_hot = hot_stage(FRAC_D * gap_hot, FRAC_A * gap_hot)
gold_total = gold_hot.sum()
n_hot, p_hot = carriers(ef_hot, T_HOT, gap_hot)

# Test: neutrality at high temperature from the band integral and dilute defects


def band_integral(mass, depth, T):
    """Carriers in a parabolic band whose edge lies depth (eV) from E_F."""
    prefactor = (2 * mass * const.m_e / const.hbar**2)**1.5 / (2 * np.pi**2)
    kt = KB * T
    value = sum(quad(lambda e: np.sqrt(e) * expit(-(e + depth) / kt), a, b,
                     epsabs=0, epsrel=1e-10, limit=200)[0]
                for a, b in ((0, 3 * kt), (3 * kt, 45 * kt)))
    return 1e-6 * prefactor * const.e**1.5 * value


n_def = band_integral(MASS_E, gap_hot - ef_hot, T_HOT)
p_def = band_integral(MASS_H, ef_hot, T_HOT)
plus = N_SITE * np.exp(-(F_NEUTRAL - FRAC_D * gap_hot + ef_hot) / kt_hot)
minus = N_SITE * np.exp(-(F_NEUTRAL + FRAC_A * gap_hot - ef_hot) / kt_hot)
p_ionized = N_P / (1 + 2 * np.exp((ef_hot - gap_hot + P_BINDING) / kt_hot))
assert abs(p_def - n_def + plus - minus + p_ionized) / (n_def + p_def) < 1e-7
assert abs(plus / gold_hot[0] - 1) < 1e-5 and abs(minus / gold_hot[2] - 1) < 1e-5

# Frozen gold at the temperature of use
donor, acceptor = FRAC_D * gap_use, FRAC_A * gap_use
classes_use = [gold_frozen(gold_total, donor, acceptor), phosphorus(gap_use)]
ef_use, history = solve(T_USE, gap_use, classes_use)
n_use, p_use = carriers(ef_use, T_USE, gap_use)
fractions = probabilities(classes_use[0], ef_use, T_USE)
ef_clean, _ = solve(T_USE, gap_use, [phosphorus(gap_use)])
n_clean = carriers(ef_clean, T_USE, gap_use)[0]

# Test: neutrality as a polynomial in x = exp((E_F - gap/2)/kT), exact rationals
x = sp.symbols("x")
ref = gap_use / 2


def exact(value):
    return sp.Rational(float(value))


n0 = exact(band_density(MASS_E, T_USE) * np.exp((ref - gap_use) / kt_use))
p0 = exact(band_density(MASS_H, T_USE) * np.exp(-ref / kt_use))
a = exact(0.5 * np.exp((donor - ref) / kt_use))
b = exact(0.5 * np.exp((ref - acceptor) / kt_use))
c = exact(2 * np.exp((ref - gap_use + P_BINDING) / kt_use))
gold_sum, p_sum = a + x + b * x**2, 1 + c * x
polynomial = sp.Poly(sp.expand((p0 - n0 * x**2) * gold_sum * p_sum
                               + exact(gold_total) * x * (a - b * x**2) * p_sum
                               + exact(N_P) * x * gold_sum), x, domain="QQ")
intervals = polynomial.intervals(eps=sp.Rational(1, 10**13))
positive = [iv for iv, _ in intervals if iv[1] > 0]
assert len(positive) == 1
ef_poly = ref + kt_use * math.log(float((positive[0][0] + positive[0][1]) / 2))
assert abs(ef_poly - ef_use) < 1e-9
width = gap_use + 2.0
for k, (mid, _) in enumerate(history, start=1):
    assert abs(mid - ef_poly) <= width / 2**k + 1e-10
assert len(history) == math.ceil(math.log2(width / 1e-10))

ratio = N_P / gold_total
ef_pinned = acceptor + kt_use * np.log(2 * ratio / (1 - ratio))
assert abs(ef_pinned - ef_use) < 1e-3

# Screening length, tested on the nonlinear Poisson equation
eps_cm = EPS_R * const.epsilon_0 * 1e-2
slope_use = charge_slope(ef_use, T_USE, gap_use, classes_use)
length = np.sqrt(eps_cm / (const.e * abs(slope_use)))            # cm
nodes, surface = 199, 1e-4                                        # surface in V
h = 10 * length / (nodes + 1)
laplace = (np.diag(-2 * np.ones(nodes)) + np.diag(np.ones(nodes - 1), 1)
           + np.diag(np.ones(nodes - 1), -1))
edge = np.zeros(nodes)
edge[0] = surface
phi = np.zeros(nodes)
scale = const.e * h**2 / eps_cm
for _ in range(6):
    q_loc = np.array([total_charge(ef_use + v, T_USE, gap_use, classes_use) for v in phi])
    s_loc = np.array([charge_slope(ef_use + v, T_USE, gap_use, classes_use) for v in phi])
    residual = laplace @ phi + edge + scale * q_loc
    phi = phi - np.linalg.solve(laplace + np.diag(scale * s_loc), residual)
assert np.max(np.abs(residual)) < 1e-10
length_num = 40 * h / np.log(phi[0] / phi[40])
assert abs(length_num / length - 1) < 1e-2

# Neglected effects, sized with the numbers of the example
ef_up, n_up = use_stage(gold_total, shift=0.1)
ef_down, n_down = use_stage(gold_total, shift=-0.1)
ef_orient, _ = use_stage(gold_total, g0=12)
ef_half, _ = use_stage(gold_total / 2)
ef_400, n_400 = use_stage(gold_total, T=400.0)
_, gold_fixed_levels = hot_stage(donor, acceptor)
costly = []
for extra in (0.1, 0.3):
    _, amount = hot_stage(FRAC_D * gap_hot, FRAC_A * gap_hot, F_NEUTRAL + extra)
    costly.append((extra, amount.sum(), use_stage(amount.sum())[0]))
n_boltz = band_density(MASS_E, T_HOT) * np.exp((ef_hot - gap_hot) / kt_hot)
eps_si = EPS_R * const.epsilon_0
debye = np.sqrt(eps_si * kt_hot / (const.e * (n_hot + p_hot) * 1e6))   # m
dh_shift = const.e / (8 * np.pi * eps_si * debye)                     # eV
# Test: half the potential made at the charge by its screening cloud
cloud = quad(lambda r: r * np.exp(-r / debye) / (4 * np.pi * r * debye**2),
             0, 40 * debye, epsabs=0)[0]
assert abs(0.5 * const.e * cloud / eps_si / dh_shift - 1) < 1e-6
gold_dh = gold_hot[1] + (gold_hot[0] + gold_hot[2]) * np.exp(dh_shift / kt_hot)

# ---- Rounding plateau: compensated insulator, 9 eV gap, levels at 8 and 2 eV
wide = [make_class(1e15, [1, 0], [-8, 0], [1, 2]),
        make_class(1e15, [-1, 0], [2, 0], [1, 2])]
ef_double, _ = bisect(lambda e: total_charge(e, 300.0, 9.0, wide), -1.0, 10.0, 1e-10)
scan = np.arange(2.0, 8.0, 0.01)
plateau = 0.01 * sum(total_charge(e, 300.0, 9.0, wide) == 0 for e in scan)
mp.mp.dps = 120
kt_mp = mp.mpf(KB * 300.0)
nc_mp, nv_mp = mp.mpf(band_density(MASS_E, 300.0)), mp.mpf(band_density(MASS_H, 300.0))


def wide_charge(e):
    return (nv_mp * mp.exp(-e / kt_mp) - nc_mp * mp.exp((e - 9) / kt_mp)
            + mp.mpf(10)**15 / (1 + 2 * mp.exp((e - 8) / kt_mp))
            - mp.mpf(10)**15 / (1 + 2 * mp.exp((2 - e) / kt_mp)))


ef_precise = float(bisect(wide_charge, mp.mpf(-1), mp.mpf(10), mp.mpf(10)**-10)[0])
assert abs(ef_precise - (8 + 2) / 2) < 1e-9        # balance of the neutral centres
assert abs(ef_double - ef_precise) > 1 and plateau > 1

# ---- Output
print(f"Inputs: masses {MASS_E}, {MASS_H} m_e; permittivity {EPS_R}")
print(f"Sites {N_SITE:.1e}, phosphorus {N_P:.1e} cm^-3")
print(f"Neutral gold free energy {F_NEUTRAL:.2f} eV; P binding {P_BINDING} eV")
print(f"Gold levels / gap: donor {FRAC_D}, acceptor {FRAC_A}")
print(f"Max slope*kT: one level {steep[0]:.4f}, negative-U {steep[1]:.4f}")
print(f"1200 K: kT {kt_hot:.5f} eV, gap {gap_hot:.4f} eV")
print(f"1200 K: gold levels {FRAC_D*gap_hot:.4f}, {FRAC_A*gap_hot:.4f} eV")
print(f"1200 K: Nc {band_density(MASS_E, T_HOT):.3e}, Nv {band_density(MASS_H, T_HOT):.3e} cm^-3")
print(f"1200 K: E_F {ef_hot:.4f} eV")
print(f"1200 K: n {n_hot:.4e}, p {p_hot:.4e} cm^-3")
print(f"1200 K: Au+ {gold_hot[0]:.3e}, Au0 {gold_hot[1]:.3e} cm^-3")
print(f"1200 K: Au- {gold_hot[2]:.3e}, total {gold_total:.3e} cm^-3")
print(f"Fraction of sites holding gold {gold_total/N_SITE:.2e}")
print(f"300 K: kT {kt_use:.5f} eV, gap {gap_use:.4f} eV")
print(f"300 K: gold levels {donor:.4f}, {acceptor:.4f} eV")
print(f"300 K: Nc {band_density(MASS_E, T_USE):.3e}, Nv {band_density(MASS_H, T_USE):.3e} cm^-3")
print(f"300 K: bracket -1 to {gap_use+1:.4f} eV, steps {len(history)}")
for k, (mid, value) in enumerate(history[:6], start=1):
    print(f"  step {k}: E_F {mid:.5f} eV, Q {value:.3e} cm^-3")
print(f"300 K: E_F {ef_use:.6f} eV; polynomial {ef_poly:.6f} eV")
print(f"300 K: positive polynomial roots {len(positive)}")
print(f"300 K: P/Au ratio {ratio:.4f}, pinning formula {ef_pinned:.6f} eV")
print(f"300 K: Au+,0,- fractions {fractions[0]:.2e}, {fractions[1]:.4f}, {fractions[2]:.4f}")
print(f"300 K: n {n_use:.3e}, p {p_use:.3e} cm^-3")
print(f"300 K without gold: E_F {ef_clean:.4f} eV, n {n_clean:.3e} cm^-3")
print(f"300 K: dQ/dE_F {slope_use:.3e} cm^-3/eV")
print(f"Screening length {length*1e7:.1f} nm; Poisson {length_num*1e7:.1f} nm")
print(f"Levels +0.1 eV: E_F {ef_up:.4f} eV, n {n_up:.2e} cm^-3")
print(f"Levels -0.1 eV: E_F {ef_down:.4f} eV, n {n_down:.2e} cm^-3")
print(f"Neutral degeneracy 12 instead of 2: E_F {ef_orient:.4f} eV")
print(f"Half the gold lost on cooling: E_F {ef_half:.4f} eV")
print(f"Use at 400 K: E_F {ef_400:.4f} eV, gap {silicon_gap(400.0):.4f} eV, n {n_400:.2e} cm^-3")
for extra, amount, ef_new in costly:
    print(f"Free energy +{extra} eV: gold {amount:.2e} cm^-3, 300 K E_F {ef_new:.4f} eV")
print(f"1200 K, levels kept at 300 K values: gold {gold_fixed_levels.sum():.3e} cm^-3")
print(f"1200 K: Boltzmann n too high by {100*(n_boltz/n_hot-1):.2f} %")
print(f"1200 K: Debye length {debye*1e9:.2f} nm, energy shift {dh_shift:.4f} eV")
print(f"1200 K: gold total with that shift {gold_dh:.3e} cm^-3")
print(f"9 eV gap: computed Q is zero over {plateau:.2f} eV")
print(f"9 eV gap: double precision root {ef_double:.3f} eV")
print(f"9 eV gap: 120-digit root {ef_precise:.3f} eV")
print("all tests passed")
```

Running it gives:

```
Inputs: masses 1.08, 1.15 m_e; permittivity 11.7
Sites 5.0e+22, phosphorus 1.0e+15 cm^-3
Neutral gold free energy 1.70 eV; P binding 0.045 eV
Gold levels / gap: donor 0.31, acceptor 0.51
Max slope*kT: one level 0.2500, negative-U 0.9996
1200 K: kT 0.10341 eV, gap 0.7990 eV
1200 K: gold levels 0.2477, 0.4075 eV
1200 K: Nc 2.253e+20, Nv 2.476e+20 cm^-3
1200 K: E_F 0.4044 eV
1200 K: n 4.9216e+18, p 4.9234e+18 cm^-3
1200 K: Au+ 7.965e+14, Au0 7.250e+15 cm^-3
1200 K: Au- 3.518e+15, total 1.156e+16 cm^-3
Fraction of sites holding gold 2.31e-07
300 K: kT 0.02585 eV, gap 1.1245 eV
300 K: gold levels 0.3486, 0.5735 eV
300 K: Nc 2.816e+19, Nv 3.095e+19 cm^-3
300 K: bracket -1 to 2.1245 eV, steps 35
  step 1: E_F 0.56226 eV, Q -1.826e+15 cm^-3
  step 2: E_F -0.21887 eV, Q 5.835e+20 cm^-3
  step 3: E_F 0.17169 eV, Q 5.291e+16 cm^-3
  step 4: E_F 0.36698 eV, Q 3.299e+15 cm^-3
  step 5: E_F 0.46462 eV, Q 9.801e+14 cm^-3
  step 6: E_F 0.51344 eV, Q 4.701e+14 cm^-3
300 K: E_F 0.530623 eV; polynomial 0.530623 eV
300 K: positive polynomial roots 1
300 K: P/Au ratio 0.0865, pinning formula 0.530480 eV
300 K: Au+,0,- fractions 3.99e-04, 0.9127, 0.0869
300 K: n 2.970e+09, p 3.772e+10 cm^-3
300 K without gold: E_F 0.8596 eV, n 9.996e+14 cm^-3
300 K: dQ/dE_F -3.570e+16 cm^-3/eV
Screening length 134.6 nm; Poisson 134.6 nm
Levels +0.1 eV: E_F 0.6306 eV, n 1.42e+11 cm^-3
Levels -0.1 eV: E_F 0.4307 eV, n 6.22e+07 cm^-3
Neutral degeneracy 12 instead of 2: E_F 0.5768 eV
Half the gold lost on cooling: E_F 0.5510 eV
Use at 400 K: E_F 0.5046 eV, gap 1.0969 eV, n 1.49e+12 cm^-3
Free energy +0.1 eV: gold 4.40e+15 cm^-3, 300 K E_F 0.5598 eV
Free energy +0.3 eV: gold 6.36e+14 cm^-3, 300 K E_F 0.8335 eV
1200 K, levels kept at 300 K values: gold 1.007e+16 cm^-3
1200 K: Boltzmann n too high by 0.78 %
1200 K: Debye length 2.61 nm, energy shift 0.0236 eV
1200 K: gold total with that shift 1.267e+16 cm^-3
9 eV gap: computed Q is zero over 4.07 eV
9 eV gap: double precision root 2.968 eV
9 eV gap: 120-digit root 5.000 eV
all tests passed
```
